\section*{The smallest pad that an electroless bath can plate}

In the model below, an adsorbed stabiliser blocks the growth of a metal, and the growing metal removes the stabiliser by burying it. We seek the pad radius below which burial cannot keep up with the supply. The first attempt is \textbf{wrong} and is then mended. At each prompt, write down your answer before reading on.

\subsection*{The model}

A nickel pad is a flat disc of radius $a$, flush with an inert plane under a still bath. An antimony stabiliser has diffusivity $D$ and, far from the pad, number concentration $c$. The results hold under four premises.

\begin{enumerate}
\item The pad is isolated and the plane takes up no stabiliser. While the pad has free sites it is a perfect sink, and the diffusion field around it is steady.
\item The pad has $\Gamma$ adsorption sites per unit area. The adsorbate spreads evenly over them, so that one coverage $\theta$ describes the whole disc. Nothing desorbs.
\item The metal grows at the speed $v=v_0(1-\theta)$, with $v_0$ independent of $a$. At $\theta=1$ growth and uptake cease, and the pad stays passive.
\item Growth buries $B\theta v$ stabiliser atoms per unit area and time. The constant $B$ has the dimension of an inverse volume.
\end{enumerate}

\paragraph{Predict.} Does a small pad receive more or less stabiliser per unit area than a large one?

\medskip
Weber's solution for an absorbing disc in a reflecting plane gives the flux $2Dc/(\pi\sqrt{a^2-r^2})$ at distance $r$ from the centre. Its mean over the disc is
\begin{equation}
J=\frac{1}{\pi a^2}\int_0^a \frac{2Dc}{\pi\sqrt{a^2-r^2}}\,2\pi r\,dr=\frac{4Dc}{\pi a}.
\label{eq:supply}
\end{equation}
The smaller pad receives more. For $\theta<1$ the coverage changes by supply minus burial:
\begin{equation}
\Gamma\frac{d\theta}{dt}=J-B\theta v .
\label{eq:balance}
\end{equation}

\subsection*{The wrong attempt}

\emph{The argument in this paragraph is wrong; look for the line at which it fails.} In steady growth $J=B\theta v$. A larger supply raises the coverage, and growth is extinguished when the surface is full, at $\theta=1$. A pad that plates at $v_0$ can therefore cope with supplies up to
\begin{equation}
J_{\mathrm w}=B\cdot 1\cdot v_0 \qquad \text{(wrong)}.
\label{eq:faulty}
\end{equation}
Equating this to the supply \eqref{eq:supply} gives the extinction radius
\begin{equation}
a_{\mathrm w}=\frac{4Dc}{\pi Bv_0} \qquad \text{(wrong)}.
\label{eq:wrong}
\end{equation}
Larger pads should grow, and their speed should fade smoothly to zero as $a$ falls to $a_{\mathrm w}$.

\paragraph{Predict.} Equation \eqref{eq:wrong} has the dimension of a length and rises with $c$, so neither a check of units nor a check of this trend exposes it. What steady coverage does a supposedly safe pad of radius $2a_{\mathrm w}$ have?

\subsection*{The symptom}

Insert $v=v_0(1-\theta)$ into \eqref{eq:balance} and divide by $Bv_0$:
\begin{equation}
\tau\frac{d\theta}{dt}=\lambda-\theta(1-\theta),\qquad
\tau=\frac{\Gamma}{Bv_0},\qquad
\lambda=\frac{J}{Bv_0}=\frac{a_{\mathrm w}}{a}.
\label{eq:scaled}
\end{equation}
Here $a_{\mathrm w}$ serves as an abbreviation for the length in \eqref{eq:wrong}. For $a=2a_{\mathrm w}$ a steady state requires
\begin{equation}
\theta(1-\theta)=\frac12,\qquad\text{so}\qquad \theta=\frac{1\pm i}{2}.
\end{equation}
The coverage comes out complex. A pad with twice the supposed minimum radius has no steady growing state at all.

\paragraph{Predict.} Which line is at fault? Work out the burial flux at the coverage that the attempt calls the extinction point.

\subsection*{The faulty line}

The fault is in \eqref{eq:faulty}, which takes $\theta=1$ as the extinction point. At that coverage the speed is zero and nothing is buried. The line obtains a nonzero flux by multiplying the largest value of $\theta$ by the largest value of $v$, although these belong to opposite ends of the coverage range.

Using $v=0$ there does not rescue the criterion: the balance then demands $J=0$, which means an infinite radius. Full coverage describes the pad after it has stopped. The threshold has to come from the largest supply that a growing pad can balance.

\subsection*{The mended derivation}

\paragraph{Predict.} At which coverage is burial fastest?

\medskip
Completing the square gives
\begin{equation}
B\theta v=Bv_0\left[\frac14-\left(\theta-\frac12\right)^2\right].
\label{eq:square}
\end{equation}
Burial peaks at $\theta=1/2$ with the value $Bv_0/4$. A steady growing state thus requires $J\le Bv_0/4$, and \eqref{eq:supply} turns this into $a\ge a_{\mathrm c}$, with the extinction radius
\begin{equation}
\boxed{a_{\mathrm c}=\frac{16Dc}{\pi Bv_0}}
\label{eq:radius}
\end{equation}
Since $\lambda=a_{\mathrm c}/(4a)$, the steady solutions of \eqref{eq:scaled} are
\begin{equation}
\theta_\pm=\frac12\left(1\pm\sqrt{1-\frac{a_{\mathrm c}}{a}}\right).
\label{eq:roots}
\end{equation}
They merge at $\theta=1/2$ when $a=a_{\mathrm c}$ and are complex for smaller radii. This merging is called a fold.

\paragraph{Predict.} Which of the two coverages survives a small disturbance?

\medskip
Put $\theta=\theta_\pm+\epsilon$ in \eqref{eq:scaled}. To first order in $\epsilon$,
\begin{equation}
\tau\frac{d\epsilon}{dt}=(2\theta_\pm-1)\,\epsilon=\pm\sqrt{1-\frac{a_{\mathrm c}}{a}}\;\epsilon .
\end{equation}
The lower root is stable, because extra coverage there increases burial. The upper root is unstable, because extra coverage there decreases burial. A clean pad climbs from $\theta=0$ to $\theta_-$, while a pad that starts above $\theta_+$ runs to $\theta=1$.

At the fold itself $\tau\,d\theta/dt=(\theta-1/2)^2$, so an upward disturbance grows. Stable steady growth therefore exists only for $a>a_{\mathrm c}$, and its speed is
\begin{equation}
v=v_0(1-\theta_-)=\frac{v_0}{2}\left(1+\sqrt{1-\frac{a_{\mathrm c}}{a}}\right).
\label{eq:speed}
\end{equation}
As $a$ falls to $a_{\mathrm c}$, this tends to $v_0/2$. Below $a_{\mathrm c}$ the long-time speed is zero. As a function of radius, growth stops discontinuously from half its unpoisoned speed.

\paragraph{Predict.} Does an initially clean pad with $a<a_{\mathrm c}$ gain any metal?

\medskip
It does, for a finite time. With $\delta=\sqrt{\lambda-1/4}$, the right side of \eqref{eq:scaled} is $(\theta-1/2)^2+\delta^2$, which is positive. The coverage reaches 1 at the time
\begin{equation}
t_{\mathrm s}=\tau\int_0^1\frac{d\theta}{(\theta-\frac12)^2+\delta^2}
=\frac{2\tau}{\delta}\arctan\frac{1}{2\delta}.
\label{eq:time}
\end{equation}
The thickness gained by then is
\begin{equation}
h_{\mathrm s}=v_0\tau\int_0^1\frac{(1-\theta)\,d\theta}{(\theta-\frac12)^2+\delta^2}
=\frac{v_0t_{\mathrm s}}{2},
\label{eq:thickness}
\end{equation}
because $1-\theta=\frac12-(\theta-\frac12)$ and the part odd about $\theta=1/2$ integrates to zero.

\subsection*{The size of the error}

For a model of antimony-stabilised nickel pads, assume $D=800\,\mu\mathrm{m}^2/\mathrm{s}$, $v_0=3\,\mathrm{nm/s}$, $B=5\,\mathrm{nm}^{-3}$, $\Gamma=10\,\mathrm{nm}^{-2}$ and a stabiliser concentration of $0.01\,\mathrm{mol/m^3}$, which is multiplied by the Avogadro constant to give $c$. The values that follow belong to this model.

\paragraph{Predict.} By what factor is \eqref{eq:wrong} off, and does the factor depend on these parameters?

\medskip
Dividing \eqref{eq:radius} by \eqref{eq:wrong} gives $a_{\mathrm c}/a_{\mathrm w}=4$ for any parameters. The attempt gives $0.409\,\mu\mathrm{m}$ where the correct radius is $1.64\,\mu\mathrm{m}$, and it underestimates the minimum pad area by a factor of 16. It also misses the jump in speed from $1.50\,\mathrm{nm/s}$ to zero. Equations \eqref{eq:roots} and \eqref{eq:speed} give the fate of initially clean pads:

\begin{center}
\begin{tabular}{cccc}
\hline
$a$ ($\mu$m) & wrong verdict & correct final $\theta$ & correct final $v$ (nm/s)\\
\hline
0.3 & stops & 1 & 0\\
1 & grows & 1 & 0\\
2 & grows & 0.287 & 2.14\\
5 & grows & 0.0899 & 2.73\\
\hline
\end{tabular}
\end{center}

Every pad between $a_{\mathrm w}$ and $a_{\mathrm c}$ is misjudged. The pad of radius $1\,\mu\mathrm{m}$ has $\lambda=0.409$, above the limit $1/4$. By \eqref{eq:time} and \eqref{eq:thickness} it turns passive after $3.00\,\mathrm{s}$, having gained $4.50\,\mathrm{nm}$ of nickel.

\paragraph{Predict.} How must the stabiliser concentration change for a clean pad of this size to keep growing?

\medskip
Solving $a>a_{\mathrm c}$ for the concentration gives
\begin{equation}
c<\frac{\pi Bv_0a}{16D}.
\end{equation}
The concentration must be lowered to less than 0.611 times its assumed value. The wrong criterion would have allowed it to be raised to 2.45 times that value.